# Random Charges in a Thick Gate Dielectric as an Equivalent Sheet

Electrons in a silicon inversion layer move along the semiconductor surface. Above them lies a thin, clean oxide, and above that a thicker dielectric with charged defects throughout its volume. The electrons never touch these defects, but they feel their Coulomb fields and are deflected. Scattering by a sheet of charges is simple to describe, since all its charges are equally far away. The question is which sheet, if any, can replace the volume.

Put the electrons in the plane $z=0$. Point charges $\pm e$ fill $z>d$ with mean volume density $N$, at independent, uniformly random positions; $d$ is the spacer thickness. An electron scattered elastically from wave vector $\mathbf k$ through an angle $\theta$ changes its wave vector by $q=2k\sin(\theta/2)$. To lowest order in the disorder potential, for each $q>0$, the volume scatters like a random sheet at $z=d$ with areal density

$$n_{\rm eff}(q)=\frac{N}{2q}. \tag{1}$$

The density depends on $q$: a gentle deflection sees a denser sheet than a sharp one. Gaussian units are used in the algebra.

## First derivation: adding intensities depth by depth

Let the dielectric constant be $\kappa$ everywhere. Write the electron's potential energy as $V(\mathbf r)$ in the plane, with transform $V(\mathbf q)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}V(\mathbf r)$. The potential of a charge $e$ at height $z_0$, transformed in the plane, obeys Poisson's equation

$$\left(\frac{d^2}{dz^2}-q^2\right)\phi=-\frac{4\pi e}{\kappa}\,\delta(z-z_0).$$

The decaying solution is $\phi=C e^{-q|z-z_0|}$. Its slope jumps by $-2qC$ at $z_0$, which must equal $-4\pi e/\kappa$, so $C=2\pi e/(\kappa q)$. In the electron plane the magnitude of the bare energy is therefore

$$v_0(q,z_0)=\frac{2\pi e^2}{\kappa q}e^{-qz_0}. \tag{2}$$

At zero height this also shows that the transform of $1/r$ is $2\pi/q$.

**Screening.** A weak energy $V$ changes the electron density by $\delta n=-DV$. This extra density has the energy $(2\pi e^2/\kappa q)\,\delta n$, so that

$$V=V_0-\frac{2\pi e^2D}{\kappa q}V,\qquad V=\frac{V_0}{1+q_s/q},\qquad q_s=\frac{2\pi e^2D}{\kappa}.$$

At zero temperature $D$ is independent of $q$ for $q\le2k_F$, the range reached by elastic scattering at the Fermi level. To see this, take the static response of free electrons with spin and valley degeneracies $g_s,g_v$:

$$D=g_sg_v\int\!\frac{d^2k}{(2\pi)^2}\,\frac{2f_k}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}}
=\frac{g_sg_v m}{\pi^2\hbar^2}\int_0^{k_F}\!k\,dk\int_0^{2\pi}\!\frac{d\varphi}{q^2+2kq\cos\varphi}.$$

Principal values are understood. The 2 combines the terms in $f_{\mathbf k}$ and $f_{\mathbf k+\mathbf q}$, which are equal after $\mathbf k\to-\mathbf k-\mathbf q$. With $t=\tan(\varphi/2)$ the angular integral becomes that of a rational function. For $k>q/2$ it is proportional to $\int dt/(c^2-t^2)$ over the whole line, whose principal value is zero. For $k<q/2$ it is $2\pi/(q\sqrt{q^2-4k^2})$. If $q\le2k_F$, the radial integral runs over $0<k<q/2$, where $\int k\,dk/\sqrt{q^2-4k^2}=q/4$. Hence

$$D=\frac{g_sg_vm}{\pi^2\hbar^2}\,\frac{2\pi}{q}\,\frac q4=\frac{g_sg_vm}{2\pi\hbar^2},\qquad q_s=\frac{g_sg_vme^2}{\kappa\hbar^2}.$$

The screened energy of one charge is

$$v(q,z)=\frac{2\pi e^2}{\kappa(q+q_s)}e^{-qz}. \tag{3}$$

Screening multiplies charges at all heights by the same factor.

**Random positions.** For charges with signs $s_j=\pm1$ at $(\mathbf R_j,z_j)$, the total is $V(\mathbf q)=-\sum_j s_je^{-i\mathbf q\cdot\mathbf R_j}v(q,z_j)$. In $|V(\mathbf q)|^2$ a cross term between two charges contains the average of $e^{-i\mathbf q\cdot\mathbf R}$ over the area $A$, which vanishes for $q\ne0$. The diagonal terms remain, and $s_j^2=1$ removes the signs. A slice $dz$ holds on average $NA\,dz$ charges, so

$$P(q)\equiv\frac{\langle|V(\mathbf q)|^2\rangle}{A}=N\int_d^\infty v(q,z)^2dz=v(q,d)^2\,N\int_0^\infty e^{-2qs}ds=\frac{N}{2q}\,v(q,d)^2. \tag{4}$$

A random sheet of density $n$ at $z=d$ has $P=n\,v(q,d)^2$ by the same average. Comparison gives equation (1). The 2 in $2q$ arises because intensities, not amplitudes, are added: a component $q$ samples the layer to a depth of about $1/(2q)$. If the layer has thickness $L$, the integral stops there and

$$n_{\rm eff}(q)=N\,\frac{1-e^{-2qL}}{2q}. \tag{5}$$

For $2qL\ll1$ this is the full areal density $NL$; for $2qL\gg1$ it is equation (1).

## Second derivation: sweeping each charge onto the edge

The second route works in real space and asks what surface charge on the plane $z=d$ imitates one remote charge. Let the dielectric beyond the edge have constant $\kappa_h$; nothing is yet assumed about the region below it.

Place a charge $e$ at height $s$ above the edge, and let $\zeta=z-d$ and $\rho$ be the in-plane distance. Consider the potential that is zero for $\zeta<0$ and, for $\zeta>0$,

$$\psi=\frac{e}{\kappa_h}\left[\frac1{\sqrt{\rho^2+(\zeta-s)^2}}-\frac1{\sqrt{\rho^2+(\zeta+s)^2}}\right].$$

It is continuous at $\zeta=0$. Its normal displacement just above the edge is $-\kappa_h\partial_\zeta\psi=-2es/(\rho^2+s^2)^{3/2}$, and zero just below. By Gauss's law this jump is $4\pi$ times a surface charge. So $\psi$ is the potential of the point charge together with a surface charge $-eK_s(\rho)$, where

$$K_s(\rho)=\frac{s}{2\pi(\rho^2+s^2)^{3/2}},\qquad \int d^2\rho\,K_s=1. \tag{6}$$

This pair produces no potential below the edge. Now take any solution for the device with the surface charge $+eK_s$ and add $\psi$ to it. The result has the point charge in place of the surface charge, and the same potential everywhere below the edge. Each remote charge can thus be swept onto the edge as a smooth patch whose width is comparable with its height.

The random volume becomes a fluctuating surface charge $e\,\sigma(\mathbf r)$. For independent positions, the charge number in a small cell $d^2R\,ds$ has variance $N\,d^2R\,ds$, and different cells are uncorrelated. The correlation of $\sigma$ about its mean is then

$$C(\mathbf r-\mathbf r')=N\int_0^\infty ds\int d^2R\,K_s(\mathbf r-\mathbf R)K_s(\mathbf r'-\mathbf R).$$

The inner integral is the charge obtained by sweeping a unit charge down by $s$ and then by $s$ again. Sweeping it down by $2s$ at once gives the same potential below the edge. In a uniform medium that potential fixes the surface charge, because the decaying field above follows from the same boundary value. The inner integral is therefore $K_{2s}$, and

$$C(\rho)=\frac{N}{2\pi}\int_0^\infty\frac{2s\,ds}{(\rho^2+4s^2)^{3/2}}
=\frac N{2\pi}\left[-\frac{1}{2\sqrt{\rho^2+4s^2}}\right]_0^\infty=\frac{N}{4\pi\rho}. \tag{7}$$

An uncorrelated sheet would have $C=n\,\delta(\boldsymbol\rho)$, whose transform is the constant $n$. Since $1/\rho$ transforms into $2\pi/q$, equation (7) transforms into

$$\frac N{4\pi}\,\frac{2\pi}{q}=\frac{N}{2q},$$

which is equation (1) again. The $q$ dependence now has a spatial meaning: patches from deep charges overlap over long distances and give the equivalent sheet a correlation that falls as $1/\rho$.

A metal gate at height $L$ above the edge alters the patches. A component of the potential must then vanish at the gate, so the weight $e^{-qs}$, the transform of $K_s$, is replaced by $\sinh[q(L-s)]/\sinh(qL)$. It equals one at the edge and zero at the metal. Squaring and integrating gives

$$n_{\rm eff}^{\rm gate}(q)=N\,\frac{\sinh(2qL)/(4q)-L/2}{\sinh^2(qL)}. \tag{8}$$

This tends to $N/(2q)$ for $qL\gg1$ but to $NL/3$ for $qL\ll1$, a third of the ungated value. The comparison sheet is here placed in the same gated stack.

## What the two derivations assume

Both require independent positions. If a positive and a negative charge are bound as a vertical pair with separation $a$, their amplitudes combine to $e^{-qz}(1-e^{-qa})$, which is small for $qa\ll1$; adding intensities would then overestimate the scattering.

The first derivation assumes one dielectric constant and linear screening, and delivers the scattering strength at once. The second needs a uniform, linear dielectric only beyond the edge. The spacer and channel may have other constants, the channel may have a finite depth, and its response may even be nonlinear, because the potential below the edge is preserved for each arrangement of charges. Neglect of dielectric mismatch is thus sufficient for equation (1) but not necessary. Mismatch changes the strength of volume and edge sheet together. In a grid solution of Poisson's equation with constants 11.7, 3.9 and 9.0 for channel, spacer and charged layer, the ratio of the layer's $P$ to that of the edge sheet with density $N/(2q)$ was 1.00001 at $q=0.3\ \mathrm{nm^{-1}}$, for $d=5$ nm and $L=30$ nm.

Replacing the swept patches by uncorrelated point charges with a $q$-dependent density is a weaker step. It preserves the mean square of each Fourier component of the charge, not the full statistics. That suffices if the channel responds linearly, so that $P(q)$ is proportional to this mean square, and if scattering is treated in the Born approximation, where the rate contains $P(q)$ alone. A nonlinear response or multiple scattering can involve higher correlations, which the swept patches retain but for which equation (1) makes no promise.

## From the sheet to the mobility

The golden-rule matrix element is $V(\mathbf q)/A$, with mean square $P/A$. Each event removes a fraction $1-\cos\theta$ of the forward momentum. With $\sum_{\mathbf k'}=A\int d^2k'/(2\pi)^2$ and $d^2k'=(m/\hbar^2)\,dE'\,d\theta$,

$$\frac1\tau=\frac{2\pi}{\hbar}\int\!\frac{d^2k'}{(2\pi)^2}P(q)(1-\cos\theta)\,\delta(E'-E)
=\frac{m}{\pi\hbar^3}\int_0^\pi\! d\theta\,(1-\cos\theta)P(q). \tag{9}$$

The factor 2 from equal angles $\pm\theta$ has been used.

**Thick spacer.** If $k_Fd\gg1$ and $q_sd\gg1$, the factor $e^{-2qd}$ admits only small $q$. Then $d\theta\simeq dq/k_F$, $1-\cos\theta=q^2/(2k_F^2)$, and for $g_s=2$ the prefactor in (3) becomes $2\pi e^2/(\kappa q_s)=1/D=\pi\hbar^2/(g_vm)$. Therefore

$$\frac1\tau\simeq\frac{\pi\hbar}{g_v^2m}\,\frac{N}{4k_F^3}\int_0^\infty q\,e^{-2qd}dq=\frac{\pi\hbar N}{16g_v^2mk_F^3d^2}. \tag{10}$$

A fixed sheet of density $n$ gives, by the same steps, $(\pi\hbar/g_v^2m)(n/2k_F^3)\int q^2e^{-2qd}dq=(\pi\hbar/g_v^2m)\,n/(8k_F^3d^3)$. Equal rates require $n=Nd/2$, which is $N/(2q)$ at $q=1/d$.

**How thick is thick?** The part of an infinite layer beyond $L$ is itself an infinite layer with spacer $d+L$. Subtracting its rate, equation (10) gives the fraction

$$\frac{\tau^{-1}(L)}{\tau^{-1}(\infty)}\simeq1-\left(\frac{d}{d+L}\right)^2. \tag{11}$$

For the transport rate in this limit, a layer is thick when $L$ is several times $d$.

**Where infinite thickness fails.** The total scattering rate lacks the factor $1-\cos\theta$. At small $q$ its integrand is proportional to $(1-e^{-2qL})/q$, so it grows as $\ln L$ even with screening. Without screening, $v^2$ gains a factor $1/q^2$ at small $q$, which cancels the $q^2$ from $1-\cos\theta$, and the transport rate too grows as $\ln L$. For independent charges in an unbounded layer, the mobility in this Born approximation is thus nonzero only with screening.

## A cryogenic silicon Hall bar

Take a silicon MOS Hall bar at 4.2 K with 5 nm of SiO$_2$ under 30 nm of charged Al$_2$O$_3$, $N=10^{18}\ \mathrm{cm^{-3}}$, electron density $2\times10^{12}\ \mathrm{cm^{-2}}$, $m=0.19\,m_e$ and $g_s=g_v=2$. These are rough typical values. The ideal model uses $\kappa=7.8$, the mean for Si and SiO$_2$. Then $k_F=\sqrt{\pi\times0.02}=0.251\ \mathrm{nm^{-1}}$ and $q_s=1.84\ \mathrm{nm^{-1}}$.

At $q=0.1\ \mathrm{nm^{-1}}$ equation (1) gives

$$n_{\rm eff}=\frac{10^{-3}\ \mathrm{nm^{-3}}}{0.2\ \mathrm{nm^{-1}}}=5\times10^{-3}\ \mathrm{nm^{-2}}=5\times10^{11}\ \mathrm{cm^{-2}}.$$

At $2k_F$ it is $1.0\times10^{11}\ \mathrm{cm^{-2}}$. Direct averages over random charges at $q=0.314\ \mathrm{nm^{-1}}$, in a layer 20 nm thick, gave $0.989\pm0.008$ of the predicted $P$ for equal signs and $1.005\pm0.008$ for random signs.

Equation (9) for the infinite layer gives $1/\tau=7.07\times10^{10}\ \mathrm{s^{-1}}$, or $\tau=14.1$ ps. The partial mobility, due to these charges alone, is

$$\mu=\frac{e\tau}{m}=\frac{(1.602\times10^{-19}\,\mathrm C)(14.14\times10^{-12}\,\mathrm s)}{0.19\times9.109\times10^{-31}\,\mathrm{kg}}\simeq13\ \mathrm{m^2/Vs}=1.3\times10^5\ \mathrm{cm^2/Vs}.$$

The fixed sheet with the same rate has $2.54\times10^{11}\ \mathrm{cm^{-2}}$, close to $Nd/2=2.50\times10^{11}\ \mathrm{cm^{-2}}$. Fixing $q=2k_F$ in equation (1) instead would give 0.39 of the true rate, mainly because the spacer suppresses such large $q$.

Equation (10) exceeds the ideal rate by 7%, although $k_Fd$ is only 1.25. Two leading corrections partly cancel. Expanding $(1+q/q_s)^{-2}$ with the mean $q=1/d$ lowers the rate by $2/(q_sd)=22\%$. Expanding $d\theta=(dq/k_F)[1-(q/2k_F)^2]^{-1/2}$ with the mean $q^2=3/(2d^2)$ raises it by $3/(16k_F^2d^2)=12\%$. These first-order terms only indicate the sizes. Evaluated in full and one at a time, the two effects are $-18\%$ and $+15\%$, the latter including the cutoff at $q=2k_F$, and together they give $-7\%$. The agreement is therefore better than either condition alone would suggest.

For $L=3$, 10 and 30 nm the computed transport rate is 0.610, 0.887 and 0.979 of its infinite-layer value; equation (11) gives 0.609, 0.889 and 0.980. At 30 nm the total rate is 26 times the transport rate, so most collisions barely turn the electron.

## The neglected effects and the real device

With $N$, $d$ and the electron density held fixed, each correction can be compared with the ideal infinite layer. A metal gate at $d+L$, with the finite thickness included, lowers the rate to 0.93. A mean channel depth of 2.2 nm, with an assumed density profile proportional to $z^2e^{-b|z|}$, lowers it to 0.71; the figure depends on the shape of the profile as well as on its mean depth. The ground state of a triangular well with the same mean depth gives about 0.66. Dielectric mismatch lowers the rate to 0.46.

The size of the mismatch effect follows from strong screening, in which the channel acts nearly as a grounded plane. For an edge charge the spacer potential is then $B\sinh(qz)$, and above the edge it decays as $e^{-q(z-d)}$. Gauss's law at the edge gives $qB[\kappa_o\cosh(qd)+\kappa_h\sinh(qd)]=4\pi e$, where $\kappa_o$ belongs to the spacer. The charge induced on the channel has magnitude $\kappa_oqB/4\pi=eT$, with

$$T(q)=\frac{1}{\cosh(qd)+(\kappa_h/\kappa_o)\sinh(qd)}. \tag{12}$$

The screened energy is $T/D$, since $|\delta n|=D|V|$. For equal constants $T=e^{-qd}$. With $\kappa_h/\kappa_o=9.0/3.9$ and $qd=1$, $T=0.235$ instead of 0.368, which reduces $P$ to 0.41 of its uniform value. The dielectric of higher constant draws field lines away from the channel.

Gate, mismatch and channel depth together give 0.36 of the ideal rate and a partial mobility of $3.7\times10^5\ \mathrm{cm^2/Vs}$. With a triangular-well or self-consistent (Hartree) channel profile these become about 0.34 and $3.8$–$3.9\times10^5\ \mathrm{cm^2/Vs}$, so the second digit is uncertain. The remaining assumptions are less uniformly secure. Thermal averaging at fixed screening changes the ideal mobility by 0.6%. A triangular well with constant field puts the next subband 35 meV higher, above the Fermi energy of 12.6 meV. The real field weakens away from the interface, however, which can bring the gap down to the size of the Fermi energy: a self-consistent Hartree well gives about 17 meV with a depletion charge of $10^{11}\ \mathrm{cm^{-2}}$ and about 13 meV with none. A single occupied subband is therefore an assumption of this example, not a result. The rms screened potential is 1.7 meV, or 13% of the Fermi energy, so linear screening is reasonable. The Born approximation is also approximate: solving the single-charge scattering problem exactly for the screened energy (3) changes the rate of the 30 nm layer by about 7%, in opposite directions for the two signs of charge. Independence of sign is thus a lowest-order result. Exchange and correlation between the electrons are left out of the screening; at this density exchange alone may raise the rate by a few tens of percent. The oxide field is 0.93 MV/cm, well below a rough breakdown field of 10 MV/cm.

Real silicon MOS channels of this kind have low-temperature mobilities of very roughly $10^4\ \mathrm{cm^2/Vs}$, with interface charge and roughness also contributing; the partial mobility is not a prediction of that total. The assumption most open to doubt is uniform filling, since fixed charge in Al$_2$O$_3$ on SiO$_2$ tends to gather near their interface. The example holds $NL=3\times10^{12}\ \mathrm{cm^{-2}}$ in all. If the same charges lay at the spacer edge, the ideal infinite-layer rate would be multiplied by $3\times10^{12}/2.54\times10^{11}\simeq12$, and the ideal partial mobility would fall to about $1.1\times10^4\ \mathrm{cm^2/Vs}$. This is a rough figure, since the rms potential would then be about 0.3 of the Fermi energy and linear screening less secure. With gate, mismatch and channel depth included, the factor is about 11 and the partial mobility about $3.5\times10^4\ \mathrm{cm^2/Vs}$, so the closeness of the ideal figure to real mobilities is accidental. For this device the depth profile of the charge matters more than any other correction computed here. The numerical output below lists the values for the ideal model and for the corrections with the assumed channel profile.

## Values computed for the example and the checks

```
spacer d = 5.0 nm, charged layer L = 30.0 nm
charge density N = 1.00e+18 cm^-3
electron density = 2.00e+12 cm^-2
in-plane mass = 0.190 m_e, normal mass = 0.916 m_e
spin, valley degeneracy = 2, 2 (no unit)
kappa ideal = 7.80 (no unit)
kappa Si, SiO2, Al2O3 = 11.7, 3.9, 9.0 (no unit)
k_F = 0.2507 nm^-1, q_s = 1.8413 nm^-1
E_F = 12.60 meV, kT at 4.2 K = 0.362 meV
q = 0.0500 nm^-1: N/(2q) = 1.000e+12 cm^-2, factor for L = 0.9502
q = 0.1000 nm^-1: N/(2q) = 5.000e+11 cm^-2, factor for L = 0.9975
q = 0.2000 nm^-1: N/(2q) = 2.500e+11 cm^-2, factor for L = 1.0000
q = 0.5013 nm^-1: N/(2q) = 9.974e+10 cm^-2, factor for L = 1.0000
Monte Carlo/formula, layer = 0.989 +- 0.008
Monte Carlo/formula, layer, random signs = 1.005 +- 0.008
Monte Carlo/formula, sheet = 0.990 +- 0.009
Monte Carlo q = 0.3142 nm^-1
response at q = k_F, 3k_F = 1.0000, 0.2548 (relative)
layer/edge sheet with mismatch, q=0.3 nm^-1 = 1.00001
ideal transport rate = 7.0742e+10 s^-1
same rate from sum over final states = 7.0643e+10 s^-1
ideal transport time = 14.14 ps
ideal partial mobility = 1.3085e+05 cm^2/Vs
ideal partial mobility = 13.085 m^2/Vs
equivalent fixed sheet = 2.535e+11 cm^-2
its wave number N/(2n) = 0.1972 nm^-1
thick-spacer estimate N d/2 = 2.500e+11 cm^-2
rate with q fixed at 2k_F / true rate = 0.393
thick-spacer rate formula / ideal rate = 1.074
rate ratio, L = 3 nm / infinite L = 0.6100
rate ratio, L = 10 nm / infinite L = 0.8872
rate ratio, L = 30 nm / infinite L = 0.9787
total / transport rate at L = 30 nm = 25.91
rate ratio, metal gate at d+L / ideal = 0.9328
rate ratio, dielectric mismatch / ideal = 0.4631
mean channel depth = 2.168 nm
rate ratio, channel depth / ideal = 0.7093
rate ratio, gate+mismatch+depth / ideal = 0.3582
partial mobility with these three = 3.6530e+05 cm^2/Vs
mobility ratio, 4.2 K / 0 K = 1.0056
gap to next subband = 34.7 meV
rms screened potential, ideal = 1.692 meV
rms potential / E_F = 0.134
k_F times mean free path = 541 (no unit)
field in SiO2 = 0.928 MV/cm
```
